**Gate factor for the bare potential of a channel impurity**

An ideal gate at distance $d$ changes the in-plane potential of a charge $Ze$ in a medium of permittivity $\kappa$ to $\phi(q)=(2\pi Ze/\kappa q)(1-e^{-2qd})$, where $q$ is the in-plane wave number. The program asserts this formula against a finite-volume solution of the boundary problem and against quadrature of the real-space image potential. It also asserts the finite small-$q$ limit, the induced gate charge, the linear electron screening and the limiting forms of the bare Born angular integrals. Corrections for barrier permittivity, anisotropy, metal screening and electron depth are compared with the same boundary solver. For $d=20$ nm and $\kappa=9$, the output gives a limit of 40.2 eV nm² for a singly charged impurity and a factor of one half at $q=0.0173$ nm$^{-1}$. In the zero-thickness model at $10^{13}$ electrons per cm², the gate lowers the bare transport rate by 1.5% in lowest Born order and leaves the screened one almost unchanged. Beyond that order the bare reduction depends on the sign of the charge: partial waves, which this program does not compute, give about 5% for a repulsive impurity and under 1% for an attractive one. At $10^{11}$ per cm² the same model lowers the screened total rate by about 26%. This is only a rough estimate, since it rests on linear screening, zero thickness and lowest Born order, while the Born parameter there is about 1.1. An electron layer of mean depth 5 nm would already make the drop about 38%.

## Check in Python

```python
"""
Result under test (Gaussian units): a charge Z e in a channel plane z = 0, in a
medium of permittivity kappa, with an ideal metal gate at z = d, has the bare
in-plane potential
    phi(q) = (2 pi Z e / (kappa q)) * (1 - exp(-2 q d)),
with the finite limit 4 pi Z e d / kappa as q -> 0.
q: in-plane wave number; d: gate distance; q_s: electron screening wave number.
Lengths are in nm and energies in eV. Potentials are first computed per unit
charge; multiplication by e^2 gives the energy of a singly charged pair.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.special import j0, jn_zeros, expit

pi = np.pi
e2 = const.e / (4 * pi * const.epsilon_0) * 1e9            # eV nm
hbar2_over_me = const.hbar**2 / const.m_e / const.e * 1e18  # eV nm^2

# Rough typical parameters of a gated AlGaN/GaN channel
d = 20.0
kappa = 9.0
mass = 0.2
density_dense = 0.1       # nm^-2, equal to 1e13 cm^-2
density_thin = 0.001      # nm^-2, equal to 1e11 cm^-2
temperature = 300.0
kappa_barrier = 8.8
kappa_vertical = 10.0
metal_length = 0.05
mean_depth = 2.5
gate_length = 150.0
q_sample = 0.05
kT = const.k * temperature / const.e


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


def gate_factor(q, distance=d):
    return -np.expm1(-2 * q * distance)


def gated(q, distance=d, k=kappa):
    return 2 * pi / (k * q) * gate_factor(q, distance)


def solve_boundary_problem(q, distance=d, k_barrier=kappa, k_channel=kappa,
                           k_parallel=None, sheet=0.0, gate_stiffness=1e12):
    """Finite volumes for -(k phi')' + k_parallel q^2 phi + sheet delta phi
    = 4 pi delta(z); a huge gate_stiffness forces phi = 0 on the gate."""
    n_below, n_above = 10000, 3000
    z = np.concatenate([np.linspace(-18 / q, 0, n_below + 1),
                        np.linspace(0, distance, n_above + 1)[1:]])
    h = np.diff(z)
    k_z = np.where(np.arange(h.size) < n_below, k_channel, k_barrier)
    k_p = k_z if k_parallel is None else k_parallel
    link = k_z / h
    half_cell = k_p * q**2 * h / 2
    diagonal = np.zeros(z.size)
    diagonal[:-1] += link + half_cell
    diagonal[1:] += link + half_cell
    diagonal[0] += 1e12
    diagonal[-1] += gate_stiffness
    diagonal[n_below] += sheet
    bands = np.zeros((3, z.size))
    bands[0, 1:] = -link
    bands[1] = diagonal
    bands[2, :-1] = -link
    source = np.zeros(z.size)
    source[n_below] = 4 * pi
    phi = solve_banded((1, 1), bands, source)
    return z, phi, phi[n_below]


def transform_of_image_pair(q):
    """Two-dimensional Fourier transform of 1/r - 1/sqrt(r^2 + 4 d^2)."""
    edges = np.concatenate([[0.0], jn_zeros(1, 400)]) / q

    def integrand(r):
        return (1 - r / np.hypot(r, 2 * d)) * j0(q * r)
    return 2 * pi * sum(quad(integrand, a, b, limit=200)[0]
                        for a, b in zip(edges[:-1], edges[1:]))


k_fermi = np.sqrt(2 * pi * density_dense)
q_list = [0.005, 0.02, 0.05, 0.1, 2 * k_fermi]

# Main formula against the boundary problem and against real-space quadrature
for q in q_list:
    assert close(solve_boundary_problem(q)[2], gated(q), 1e-4)
    assert close(transform_of_image_pair(q) / kappa, gated(q), 1e-6)
assert close(solve_boundary_problem(q_sample, distance=20 / q_sample)[2],
             2 * pi / (kappa * q_sample), 1e-4)

# Finite limit, first correction and long-range tail
area = 2 * pi * d * quad(lambda t: 1 - t / np.hypot(t, 2), 0, np.inf)[0]
assert close(area, 4 * pi * d, 1e-6)
small_q = 0.01 / d
slope = (1 - transform_of_image_pair(small_q) / (4 * pi * d)) / 0.01
assert close(slope, 1.0, 0.01)     # next series term is 0.0067
r_far = 100 * d
assert close(1 / r_far - 1 / np.hypot(r_far, 2 * d), 2 * d**2 / r_far**3, 1e-3)


# Charge induced on the gate, in units of the impurity charge
def gate_charge(r):
    return -d / (2 * pi * (r**2 + d**2)**1.5)


def pair_potential(r, z):
    return 1 / np.hypot(r, z) - 1 / np.hypot(r, 2 * d - z)


step = 1e-3 * d
for r in (0.0, d, 3 * d):
    field_slope = (pair_potential(r, d + step)
                   - pair_potential(r, d - step)) / (2 * step)
    assert close(field_slope / (4 * pi), gate_charge(r), 1e-5)
total_charge = d**2 * quad(lambda t: 2 * pi * t * gate_charge(d * t),
                           0, np.inf)[0]
assert close(total_charge, -1.0, 1e-6)
r_test = 1.5 * d
from_gate = d**2 * dblquad(
    lambda angle, t: 2 * t * gate_charge(d * t)
    / np.sqrt(r_test**2 + (d * t)**2 + d**2
              - 2 * r_test * d * t * np.cos(angle)),
    0, np.inf, 0, pi)[0]
assert close(from_gate, -1 / np.hypot(r_test, 2 * d), 1e-5)
half_width = gate_length / 2
inside = -4 * d**2 * dblquad(lambda y, x: gate_charge(d * np.hypot(x, y)),
                             0, half_width / d, 0, np.inf)[0]
outside = 1 - 2 / pi * np.arctan(half_width / d)
assert abs(1 - inside - outside) < 1e-6

# Electron screening at finite temperature
state_density = mass / (pi * hbar2_over_me)                # eV^-1 nm^-2


def compressibility(n):
    return state_density * -np.expm1(-n / (state_density * kT))


def fermi_density(mu):
    top = max(mu, 0.0) / kT + 60
    return state_density * kT * quad(lambda x: expit(mu / kT - x), 0, top,
                                     epsabs=1e-12, epsrel=1e-12, limit=200)[0]


for n in (density_dense, density_thin):
    mu = kT * np.log(np.expm1(n / (state_density * kT)))
    assert close(fermi_density(mu), n, 1e-7)
    dmu = 0.01 * kT
    slope_n = (fermi_density(mu + dmu) - fermi_density(mu - dmu)) / (2 * dmu)
    assert close(slope_n, compressibility(n), 1e-4)
qs_dense = 2 * pi * e2 * compressibility(density_dense) / kappa
qs_thin = 2 * pi * e2 * compressibility(density_thin) / kappa


def screened(q, q_s):
    return 2 * pi / kappa / (q / gate_factor(q) + q_s)


for q in (0.005, q_sample):
    for q_s in (qs_dense, qs_thin):
        response = 4 * pi * e2 * q_s * kappa / (2 * pi * e2)
        numeric = solve_boundary_problem(q, sheet=response)[2]
        assert close(numeric, screened(q, q_s), 1e-4)


# Angular integrals of the squared potential, without common prefactors
def angular(k, distance, q_s, transport, lowest=0.0):
    def integrand(theta):
        q = 2 * k * np.sin(theta / 2)
        weight = 2 * np.sin(theta / 2)**2 if transport else 1.0
        return weight / (q / gate_factor(q, distance) + q_s)**2
    cuts = [lowest, 0.03, 0.3, pi]
    return sum(quad(integrand, a, b, limit=200)[0]
               for a, b in zip(cuts[:-1], cuts[1:]))


def gate_ratio(k, q_s, transport):
    return angular(k, d, q_s, transport) / angular(k, np.inf, q_s, transport)


total_bare = angular(k_fermi, d, 0.0, False)
transport_bare = angular(k_fermi, d, 0.0, True)
assert close(total_bare, 4 * d * np.log(2) / k_fermi, 1e-3)
assert close(angular(k_fermi, np.inf, 0.0, True), pi / (2 * k_fermi**2), 1e-7)
ratio_bare = gate_ratio(k_fermi, 0.0, True)
assert close(1 - ratio_bare, 3 / (4 * pi * k_fermi * d), 1e-2)
growth = (angular(k_fermi, np.inf, 0.0, False, 0.0005)
          / angular(k_fermi, np.inf, 0.0, False, 0.001))
assert close(growth, 2.0, 1e-3)    # ungated total rate grows as 1/cutoff
k_thermal = np.sqrt(2 * mass * kT / hbar2_over_me)
ratio_dense = gate_ratio(k_fermi, qs_dense, True)
total_ratio_dense = gate_ratio(k_fermi, qs_dense, False)
ratio_thin_bare = gate_ratio(k_thermal, 0.0, True)
ratio_thin = gate_ratio(k_thermal, qs_thin, True)
total_ratio_thin = gate_ratio(k_thermal, qs_thin, False)
assert ratio_bare < ratio_dense < 1
assert ratio_thin_bare < ratio_thin < 1

# Corrections to the ideal bare model
q = q_sample
contrast = 4 * pi / (q * (kappa + kappa_barrier / np.tanh(q * d)))
assert close(solve_boundary_problem(q, k_barrier=kappa_barrier)[2],
             contrast, 1e-4)
anisotropic = gated(q, d * np.sqrt(kappa / kappa_vertical),
                    np.sqrt(kappa * kappa_vertical))
assert close(solve_boundary_problem(q, k_barrier=kappa_vertical,
                                    k_channel=kappa_vertical,
                                    k_parallel=kappa)[2], anisotropic, 1e-4)


def real_metal(q):
    stiffness = np.sqrt(q**2 + metal_length**-2)
    reflection = (stiffness - kappa * q) / (stiffness + kappa * q)
    return 2 * pi / (kappa * q) * (1 - reflection * np.exp(-2 * q * d))


stiff = np.sqrt(q**2 + metal_length**-2)
assert close(solve_boundary_problem(q, gate_stiffness=stiff)[2],
             real_metal(q), 1e-4)
assert close(real_metal(1e-5), 4 * pi * (d + kappa * metal_length) / kappa, 1e-3)
b = 3 / mean_depth
z, phi, _ = solve_boundary_problem(q)
depth = -z[z <= 0][::-1]
profile = phi[z <= 0][::-1]
weighted = b**3 * depth**2 * np.exp(-b * depth) / 2 * profile
average = np.sum((weighted[1:] + weighted[:-1]) * np.diff(depth)) / 2
width_factor = (b / (b + q))**3
assert close(average, gated(q) * width_factor, 1e-3)


def percent(value):
    return 100 * (value / gated(q_sample) - 1)


limit = 4 * pi * e2 * d / kappa
q_half = np.log(2) / (2 * d)
angle_half = np.degrees(2 * np.arcsin(q_half / (2 * k_fermi)))
print(f"gate distance d = {d:.1f} nm; permittivity = {kappa:.1f}")
print(f"mass = {mass:.2f} m_e; temperature = {temperature:.0f} K")
print(f"dense, thin density = {density_dense*1e14:.1e}, {density_thin*1e14:.1e} cm^-2")
print(f"e^2 = {e2:.5f} eV nm; e^2/kappa = {e2/kappa:.5f} eV nm")
print("r (nm), ungated energy (meV), gated energy (meV):")
for r in (10.0, 40.0, 100.0):
    bare = 1000 * e2 / (kappa * r)
    with_gate = 1000 * e2 / kappa * (1 / r - 1 / np.hypot(r, 2 * d))
    print(f"  {r:.0f}  {bare:.3f}  {with_gate:.3f}")
print("q (nm^-1), factor, ungated, gated energy (eV nm^2):")
for q in q_list:
    print(f"  {q:.4f}  {gate_factor(q):.5f}  "
          f"{2*pi*e2/(kappa*q):.3f}  {e2*gated(q):.3f}")
print(f"boundary solver at q = {q_sample} nm^-1: "
      f"{e2*solve_boundary_problem(q_sample)[2]:.3f} eV nm^2")
print(f"gated limit q -> 0 = {limit:.3f} eV nm^2")
print(f"same limit = {limit*const.e*1e7*1e-14:.3e} erg cm^2")
print(f"factor one half at q = {q_half:.5f} nm^-1")
print(f"Fermi wave number, dense = {k_fermi:.4f} nm^-1")
print(f"k_F d = {k_fermi*d:.2f}; half-factor angle = {angle_half:.2f} degree")
print(f"Fermi energy at 0 K, dense = {1000*density_dense/state_density:.1f} meV")
print(f"thermal energy kT = {1000*kT:.2f} meV")
print(f"thermal wave number, thin = {k_thermal:.4f} nm^-1")
print(f"q_s dense = {qs_dense:.4f} nm^-1; thin = {qs_thin:.4f} nm^-1")
print(f"1/(2d) = {1/(2*d):.4f} nm^-1")
print(f"screened gated limit, dense = {limit/(1+2*d*qs_dense):.3f} eV nm^2")
print(f"screened ungated limit, dense = {2*pi*e2/(kappa*qs_dense):.3f} eV nm^2")
print(f"screened gated limit, thin = {limit/(1+2*d*qs_thin):.3f} eV nm^2")
print(f"screened ungated limit, thin = {2*pi*e2/(kappa*qs_thin):.3f} eV nm^2")
print(f"bare gated total/transport Born rate, dense = {total_bare/transport_bare:.2f}")
print("gated/ungated Born rate ratios:")
print(f"  dense, bare transport = {ratio_bare:.5f}")
print(f"  dense, screened transport = {ratio_dense:.5f}")
print(f"  dense, screened total = {total_ratio_dense:.5f}")
print(f"  thin, bare transport = {ratio_thin_bare:.5f}")
print(f"  thin, screened transport = {ratio_thin:.5f}")
print(f"  thin, screened total = {total_ratio_thin:.5f}")
born = e2 * mass / (kappa * hbar2_over_me * k_fermi)
print(f"Born parameter e^2/(kappa hbar v_F), dense = {born:.3f}")
print(f"changes of bare potential at q = {q_sample} nm^-1:")
print(f"  barrier permittivity {kappa_barrier}: {percent(contrast):+.2f} %")
print(f"  vertical permittivity {kappa_vertical}: {percent(anisotropic):+.2f} %")
print(f"  metal length {metal_length} nm: {percent(real_metal(q_sample)):+.2f} %")
print(f"  mean electron depth {mean_depth} nm: {100*(width_factor-1):+.2f} %")
print(f"metal shift of d at small q = {kappa*metal_length:.3f} nm")
print(f"gate length {gate_length:.0f} nm: charge outside strip = {100*outside:.1f} %")
print("verified")
```

Printed output:

```
gate distance d = 20.0 nm; permittivity = 9.0
mass = 0.20 m_e; temperature = 300 K
dense, thin density = 1.0e+13, 1.0e+11 cm^-2
e^2 = 1.43996 eV nm; e^2/kappa = 0.16000 eV nm
r (nm), ungated energy (meV), gated energy (meV):
  10  16.000  12.119
  40  4.000  1.172
  100  1.600  0.114
q (nm^-1), factor, ungated, gated energy (eV nm^2):
  0.0050  0.18127  201.057  36.445
  0.0200  0.55067  50.264  27.679
  0.0500  0.86466  20.106  17.385
  0.1000  0.98168  10.053  9.869
  1.5853  1.00000  0.634  0.634
boundary solver at q = 0.05 nm^-1: 17.385 eV nm^2
gated limit q -> 0 = 40.211 eV nm^2
same limit = 6.443e-25 erg cm^2
factor one half at q = 0.01733 nm^-1
Fermi wave number, dense = 0.7927 nm^-1
k_F d = 15.85; half-factor angle = 1.25 degree
Fermi energy at 0 K, dense = 119.7 meV
thermal energy kT = 25.85 meV
thermal wave number, thin = 0.3684 nm^-1
q_s dense = 0.8317 nm^-1; thin = 0.0380 nm^-1
1/(2d) = 0.0250 nm^-1
screened gated limit, dense = 1.173 eV nm^2
screened ungated limit, dense = 1.209 eV nm^2
screened gated limit, thin = 15.957 eV nm^2
screened ungated limit, thin = 26.455 eV nm^2
bare gated total/transport Born rate, dense = 28.41
gated/ungated Born rate ratios:
  dense, bare transport = 0.98494
  dense, screened transport = 0.99999
  dense, screened total = 0.99685
  thin, bare transport = 0.96755
  thin, screened transport = 0.99561
  thin, screened total = 0.74063
Born parameter e^2/(kappa hbar v_F), dense = 0.530
changes of bare potential at q = 0.05 nm^-1:
  barrier permittivity 8.8: +1.28 %
  vertical permittivity 10.0: -6.74 %
  metal length 0.05 nm: +0.69 %
  mean electron depth 2.5 nm: -11.53 %
metal shift of d at small q = 0.450 nm
gate length 150 nm: charge outside strip = 16.6 %
verified
```
